Dear Ingrid,

In your c-plane GaN/AlN wells the polarisation field bends the bands into a ramp, and the lowest transition can then lie below the gap of bulk GaN. For a stack of wells (index $w$) and barriers (index $b$) with no voltage drop per period, the field in the well is

$$F_w=\frac{(P_b-P_w)\,L_b}{\varepsilon_0(\varepsilon_wL_b+\varepsilon_bL_w)} .\qquad(1)$$

With $f=e|F_w|$ and $L=L_w$, the lowest transition of a wide well has the energy

$$E=E_g+a_1\left[\frac{(\hbar f)^2}{2}\right]^{1/3}\left(m_e^{-1/3}+m_h^{-1/3}\right)-fL-E_b ,\qquad(2)$$

where $a_1=$ 2.338. The overlap $M$ of the electron and hole envelopes falls to leading order as

$$M\sim e^{-cL^{3/2}},\qquad c=\frac{2}{3}\,\frac{\sqrt{2\mu f}}{\hbar},\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h}.\qquad(3)$$

Below I derive all three statements twice. The first route matches fields at the interfaces and solves a differential equation in position. The second uses an energy principle and works with wave numbers.

## Conventions

The growth axis is $z$, and $e$ is the positive elementary charge. $P_w$ and $P_b$ are the $z$ components of the polarisation at zero field, spontaneous and piezoelectric parts together. The relative static permittivities along $c$ are $\varepsilon_w$ and $\varepsilon_b$, so that $D=\varepsilon_0\varepsilon F+P$ in each layer. There is no free charge.

The sign of $F_w$ decides at which interface the electron collects. Since the energy depends on $|F_w|$ alone, I measure $z$ from that interface. The conduction edge in the well is then $E_c(0)+fz$, and the valence edge lies $E_g$ below it. The hole, whose energy is counted downwards, collects at $z=L$.

Let $E_e$ be the electron energy above the conduction edge at $z=0$, and $E_h$ the hole energy below the valence edge at $z=L$. The valence edge at $z=L$ is $E_c(0)+fL-E_g$. The transition energy without electron-hole attraction is therefore

$$E_{\rm pair}=E_g-fL+E_e+E_h .\qquad(4)$$

The binding energy $E_b$ is the amount by which the attraction lowers this value, so $E=E_{\rm pair}-E_b$. The barriers are taken as infinitely high, and each carrier has one parabolic band. A wide well is one in which each carrier is confined by the ramp and its own interface, so that the opposite interface can be left out. Three lengths will recur:

$$l_{e,h}=\left(\frac{\hbar^2}{2m_{e,h}f}\right)^{1/3},\qquad l_\mu=\left(l_e^3+l_h^3\right)^{1/3}=\left(\frac{\hbar^2}{2\mu f}\right)^{1/3}.$$

## First derivation: matching and the equation in position

**Field.** Without free charge at the interfaces, $D$ is continuous:

$$\varepsilon_0\varepsilon_wF_w+P_w=\varepsilon_0\varepsilon_bF_b+P_b .$$

Zero voltage drop per period means $F_wL_w+F_bL_b=0$, hence $F_b=-F_wL_w/L_b$. Inserting this gives

$$\varepsilon_0F_w\left(\varepsilon_w+\varepsilon_b\frac{L_w}{L_b}\right)=P_b-P_w ,$$

and multiplication by $L_b$ leads to equation (1).

**Levels.** The electron envelope $u$ obeys

$$-\frac{\hbar^2}{2m_e}u''+fz\,u=E_eu,\qquad u(0)=0,$$

and it must decay at large $z$. With $x=z/l_e$ and $\epsilon=E_e/(fl_e)$ this becomes

$$\frac{d^2u}{dx^2}=(x-\epsilon)u .$$

The decaying solution is the Airy function $\mathrm{Ai}(x-\epsilon)$. The wall at $x=0$ requires $\mathrm{Ai}(-\epsilon)=0$. The zero of $\mathrm{Ai}$ nearest to the origin lies at $-a_1$, so the lowest level is

$$E_e=a_1fl_e=a_1\left(\frac{\hbar^2f^2}{2m_e}\right)^{1/3}.$$

The hole obeys the same equation in the distance $L-z$ from its own interface, which gives $E_h=a_1fl_h$. Inserting both in equation (4) and subtracting $E_b$ produces equation (2). The same result has a compact form:

$$E=E_g-f(L-d)-E_b,\qquad d=a_1(l_e+l_h).\qquad(5)$$

The length $d$ is the sum of the distances from each interface to the classical turning point. At fixed $f$ the pair energy is linear in $L$ with slope $-f$. Because $E_b$ cannot be negative, as shown below, $E$ lies below the bulk gap for every $L>d$ to which the wide-well premise applies.

**Overlap.** The overlap is $M=\int_0^Lu_eu_h\,dz$ with normalised envelopes. At large argument,

$$\mathrm{Ai}(X)\simeq\frac{e^{-\frac23X^{3/2}}}{2\sqrt\pi\,X^{1/4}} .$$

To leading order in large $L$, the shift of the arguments by $a_1$ can be dropped from the exponent, since it contributes terms of order $L^{1/2}$. The product of the two envelopes then varies as $e^{-S(z)}$ with

$$S(z)=\frac23\left[\left(\frac z{l_e}\right)^{3/2}+\left(\frac{L-z}{l_h}\right)^{3/2}\right].$$

Both terms are convex, so $S$ has a single minimum, and the integral is governed by it. Setting $S'(z)=0$ gives $z/l_e^3=(L-z)/l_h^3$. Since $l^3$ is inversely proportional to the mass,

$$z^*=L\,\frac{l_e^3}{l_e^3+l_h^3}=L\,\frac{m_h}{m_e+m_h}.$$

The product is largest near the interface of the heavier carrier, because the lighter one penetrates further up its ramp. At this point

$$S(z^*)=\frac23L^{3/2}\,\frac{l_e^3+l_h^3}{(l_e^3+l_h^3)^{3/2}}=\frac23\left(\frac L{l_\mu}\right)^{3/2}.$$

Writing out $l_\mu$ gives equation (3). The reduced mass appears because the two carriers share the tunnelling distance in the cheapest way.

## Second derivation: an energy principle and wave numbers

**Field.** This time I do not impose continuity of $D$. Let $\phi$ be the electrostatic potential and $F=-\phi'$. For zero voltage per period, $\phi$ is periodic. Consider the functional, per unit area and period,

$$J[\phi]=\int\left(\tfrac12\varepsilon_0\varepsilon F^2+PF\right)dz .$$

Its negative is the electric enthalpy, whose change is $-\int D\,\delta F\,dz$. In equilibrium at fixed voltage and without free charge, the potential makes this quantity stationary. Since $J$ is convex in $F$, the stationary point is the minimum of $J$.

Fix first the voltage across each layer. The term $\int PF\,dz$ is then fixed too, because $P$ is constant within a layer. The remaining term $\int F^2dz$ is smallest for a uniform field, by the Cauchy-Schwarz inequality. One unknown is left, the integral $v=F_wL_w$. Periodicity gives $F_bL_b=-v$, and

$$J(v)=\frac{\varepsilon_0}2\left(\frac{\varepsilon_w}{L_w}+\frac{\varepsilon_b}{L_b}\right)v^2-(P_b-P_w)v .$$

The minimum lies at

$$v=\frac{P_b-P_w}{\varepsilon_0(\varepsilon_w/L_w+\varepsilon_b/L_b)} .$$

Division by $L_w$ gives equation (1) again. The denominator is the sum of two capacitances per area: well and barrier act as parallel capacitors charged by the polarisation step.

**Levels.** A linear potential makes the Schrödinger equation first order in wave number. With $x=z/l_e$ as before and $q$ the wave number conjugate to $x$, position acts as $x=i\,d/dq$. The amplitude $\varphi(q)$ obeys

$$q^2\varphi+i\frac{d\varphi}{dq}=\epsilon\varphi,\qquad\text{so}\qquad\varphi=e^{iq^3/3-i\epsilon q}$$

up to a constant factor. Transforming back gives

$$u(x)=A(x-\epsilon),\qquad A(X)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{iq^3/3+iqX}dq .\qquad(6)$$

To see how this decays for $X>0$, move the path to $q=r+i\sqrt X$ with real $r$. The exponent becomes

$$-\tfrac23X^{3/2}-r^2\sqrt X+\tfrac i3r^3 .$$

The Gaussian confines $r$ to a range of order $X^{-1/4}$, in which the cubic phase vanishes as $X$ grows. The integral therefore tends to $e^{-\frac23X^{3/2}}/(2\sqrt\pi X^{1/4})$. Hence equation (6) supplies the decaying solution on the half line $x>0$, and the wall demands $A(-\epsilon)=0$.

For this condition, turn the path for positive $q$ to $q=te^{i\pi/6}$. Then $iq^3/3=-t^3/3$, and the real part gives

$$\int_0^\infty e^{-t^3/3+\epsilon t/2}\cos\left(\frac{\sqrt3}2\epsilon t-\frac\pi6\right)dt=0 .\qquad(7)$$

Energies are positive, since kinetic and potential energy are both positive on the half line. The smallest positive root of equation (7) is $\epsilon=a_1=$ 2.338. The electron energy is $a_1fl_e$, the hole energy is $a_1fl_h$ by reflection, and equation (4) again yields equation (2).

**Overlap.** In wave numbers the overlap integral can be done in closed form if the two functions are continued beyond the walls. With $k$ the wave number conjugate to $z$,

$$A\left(\frac z{l_e}-a_1\right)=\frac{l_e}{2\pi}\int e^{ikz+ik^3l_e^3/3-ia_1l_ek}\,dk ,$$

and the hole function follows by replacing $z$ with $L-z$ and $l_e$ with $l_h$. Integrating the product over all $z$ sets the two wave numbers equal. The cubic phases add, which turns $l_e^3$ and $l_h^3$ into $l_\mu^3$:

$$\frac{l_el_h}{2\pi}\int e^{ik^3l_\mu^3/3+ik(L-d)}\,dk=\frac{l_el_h}{l_\mu}\,A\left(\frac{L-d}{l_\mu}\right).$$

For the normalisation, note that $A''(X)=XA(X)$, so the derivative of $XA^2-A'^2$ is $A^2$. Integrating from $-a_1$ to infinity gives $\int A^2dX=A'(-a_1)^2$. Hence

$$M\simeq\frac{\sqrt{l_el_h}}{l_\mu}\,\frac{A\big((L-d)/l_\mu\big)}{A'(-a_1)^2}.\qquad(8)$$

The continuation beyond the walls adds two pieces. For $z<0$ the hole tail limits the piece to order $e^{-\frac23(L/l_h)^{3/2}}$ in its leading exponent, and for $z>L$ the electron tail limits it in the same way with $l_e$. Both $l_e$ and $l_h$ are smaller than $l_\mu$, so both pieces fall faster with $L$ than equation (8). The decay of $A$ found above then gives the leading exponent $-\frac23(L/l_\mu)^{3/2}$, which is equation (3).

Equation (8) ties brightness to colour. By equation (5), the pair energy lies $\Delta=f(L-d)$ below the gap, so the argument of $A$ is $\Delta/(fl_\mu)$. At a given field, the redshift alone fixes the overlap.

## The electron-hole attraction

Both routes leave $E_b$ as a separate term, and its size can be bounded. The mean electron position follows from the Hellmann-Feynman theorem: since $E_e\propto f^{2/3}$, one has $\langle z\rangle=dE_e/df=\frac23a_1l_e$. The hole sits on average $\frac23a_1l_h$ from its interface. I now replace the two charge clouds by thin sheets at these mean positions, with separation $s=L-\frac23d$, and use $\varepsilon_w$ as a scalar permittivity everywhere. The attraction at in-plane distance $\rho$ is

$$-\frac{e^2}{4\pi\varepsilon_0\varepsilon_w\sqrt{\rho^2+s^2}}\ \geq\ -\frac{e^2}{4\pi\varepsilon_0\varepsilon_ws}.$$

The kinetic energy of the in-plane motion is not negative, so the binding energy cannot exceed the depth on the right. It cannot be negative either, because a very wide in-plane trial function has vanishing kinetic energy and feels an attraction. Therefore

$$0\le E_b\le\frac{e^2}{4\pi\varepsilon_0\varepsilon_ws}.\qquad(9)$$

The bound vanishes as $L$ grows. At fixed $f$, the full energy thus approaches the straight line $E_g-f(L-d)$ from below.

## A model stack from 1 to 5 nm

For GaN I take the compiled gap of 3.44 eV (Wing 2021) and $\varepsilon_w=$ 10.4 (Ioffe Institute), both listed for 300 K. For AlN, $\varepsilon_b=$ 9.21 (Feneberg 2013). The well gap is set equal to the bulk value. The remaining parameters are assumed: $|P_b-P_w|=$ 0.1 C/m², $m_e=$ 0.2 $m_0$ and $m_h=$ 1 $m_0$, with $m_0$ the free-electron mass. The energies, lengths and overlaps that follow are therefore those of the model.

Let every sample have barriers as thick as its wells. The thickness then cancels from equation (1), and the whole series has one field, $|F_w|=$ 0.576 V/nm. The lengths are $l_e=$ 0.692 nm, $l_h=$ 0.404 nm and $d=$ 2.56 nm.

To test the wide-well premise, I also solved the tilted well with both walls present, by diagonalising each carrier's Hamiltonian in the sine functions of the flat well. The table gives the pair energy without $E_b$.

| $L$ (nm) | Both walls (eV) | Wide-well law (eV) |
|---|---|---|
| 1 | 5.68 | 4.34 |
| 2 | 3.85 | 3.76 |
| 3 | 3.19 | 3.19 |
| 4 | 2.61 | 2.61 |
| 5 | 2.04 | 2.04 |

The second wall can only raise a level, since it removes trial functions. At 1 nm the two columns differ by more than 1 eV, so the straight line must not be extended to the thinnest wells. At 5 nm they agree to better than one part in ten thousand. Without $E_b$, the pair energy crosses the bulk gap between 2 and 3 nm.

For the 5 nm well, equation (9) limits $E_b$ to at most 42.1 meV. The decay constant is $c=$ 1.06 nm$^{-3/2}$. Integrating the single-wall envelopes between the interfaces gives $M^2=$ 0.00307 at 4 nm and 2.92 × 10⁻⁵ at 5 nm. If the interband matrix element is the same in both wells, the last nanometre reduces the squared transition matrix element by a factor of 110.

A series with one fixed barrier thickness behaves differently, because $f$ falls as the well widens. Differentiating the pair energy with equation (1) gives

$$\left.\frac{dE_{\rm pair}}{dL_w}\right|_{L_b}=-f\,\frac{\varepsilon_wL_b+\frac23d\,\varepsilon_b}{\varepsilon_wL_b+\varepsilon_bL_w}.$$

For $L_w>\frac23d$ this is less steep than $-f$. At $L_w=L_b=$ 5 nm the model slope is 0.691 times $-f$. A straight-line fit to such a series would therefore underestimate the local field. To read $f$ from a slope, keep $L_w/L_b$ fixed.

## What each route assumes

**Both routes** assume:

- linear dielectric layers with uniform $P$, no free charge and no voltage drop per period;
- infinitely high barriers and one parabolic band per carrier;
- a well wide enough for each carrier to feel one interface;
- an attraction that enters through $E_b$ and leaves the envelopes along $z$ unchanged.

The bound on $E_b$ further assumes thin charge sheets and a scalar permittivity.

**The first route** takes the continuity of $D$ as its starting point. For the levels it needs the decaying solution of the Airy equation and its first zero. For the overlap it needs the large-argument form of that solution and an $L$ so large that the minimum of $S$ governs the integral. It delivers the exponent $c$, but no prefactor.

**The second route** takes the stationary electric enthalpy as its starting point, and the uniform fields follow from it. For the levels it needs a potential that is strictly linear, since otherwise the equation in wave number is no longer of first order. For the overlap it continues the envelopes beyond the walls, which is justified at large $L$ by the faster decay of the added pieces. In return it delivers the prefactor and the shift $d$ in equation (8).